# Must a nonzero periodic potential change the band energies?: a numerical check

```python
# Result under test: H = p^2/2 + V0 exp(iGx) has the free Bloch energies
# (k+nG)^2/2, although its eigenfunctions differ from plane waves and its
# degenerate levels at k = 0 and k = G/2 each lose one eigenfunction.
# Hartree atomic units. G: reciprocal vector, a = 2 pi/G: period,
# k: Bloch wave number, q = k+nG, D(E): trace of the one-period transfer matrix.
# General two-way potential: A exp(iGx) + B exp(-iGx).
import numpy as np
from scipy.integrate import solve_ivp
from scipy.special import jv, poch, factorial

G, V0, k = 1.0, 0.1, 0.2
a = 2 * np.pi / G


def two_way(A, B):
    return lambda x: A * np.exp(1j * G * x) + B * np.exp(-1j * G * x)


def difference_levels(pot, kk, N):
    """Bloch energies from a second-order difference matrix in real space."""
    h = a / N
    x = h * np.arange(N)
    H = np.diag(1 / h**2 + pot(x)).astype(complex)
    for j in range(N - 1):
        H[j, j + 1] = H[j + 1, j] = -0.5 / h**2
    H[N - 1, 0] = -0.5 / h**2 * np.exp(1j * kk * a)
    H[0, N - 1] = -0.5 / h**2 * np.exp(-1j * kk * a)
    E = np.linalg.eigvals(H)
    return E[np.argsort(E.real)][:5]


def levels(pot, kk):
    """Two meshes combined to cancel the leading mesh error."""
    coarse = difference_levels(pot, kk, 100)
    fine = difference_levels(pot, kk, 200)
    return (4 * fine - coarse) / 3


def transfer(pot, E):
    """Matrix taking (psi, psi') across one period, by integration."""
    def rhs(x, y):
        f = 2 * (pot(x) - E)
        return np.array([y[1], f * y[0], y[3], f * y[2]])
    y = solve_ivp(rhs, (0, a), np.array([1, 0, 0, 1], complex),
                  method="DOP853", rtol=1e-11, atol=1e-12).y[:, -1]
    return np.array([[y[0], y[2]], [y[1], y[3]]])


def free_D(E):
    return 2 * np.cos(a * np.sqrt(2 * E + 0j))


def coefficients(q, count=30):
    j = np.arange(count)
    return (-2 * V0 / G**2)**j / (factorial(j) * poch(1 + 2 * q / G, j))


def bloch_state(q, x):
    c = coefficients(q)
    waves = np.exp(1j * np.outer(x, q + G * np.arange(len(c))))
    return waves @ c, waves @ (1j * (q + G * np.arange(len(c))) * c)


print(f"G = {G:.3f} bohr^-1, period a = {a:.5f} bohr")
print(f"V0 = {V0:.3f} hartree, k = {k:.3f} bohr^-1")

# Energies in real space, where the matrix is not triangular
one_way = two_way(V0, 0)
cosine = two_way(V0 / 2, V0 / 2)
isine = two_way(V0 / 2, -V0 / 2)
free = np.sort((k + G * np.arange(-6, 7))**2 / 2)[:5]
E_one = levels(one_way, k)
E_cos = levels(cosine, k)
print("Energies (hartree): free, V0 exp(iGx), V0 cos(Gx)")
for e0, e1, e2 in zip(free, E_one, E_cos):
    print(f"  {e0:.6f}  {e1.real:.6f}  {e2.real:.6f}")
dev = np.max(np.abs(E_one - free))
print(f"largest |one-way - free| = {dev:.1e} hartree")
assert dev < 3e-6
assert np.max(np.abs(E_cos - free)) > 1e-3

# Transfer-matrix trace, also for strong and complex V0 and two harmonics
worst = 0.0
two_harm = lambda x: 0.1 * np.exp(1j * G * x) + 0.07j * np.exp(2j * G * x)
for pot in (one_way, two_way(1.0, 0), two_way(1 + 2j, 0), two_harm):
    for E in (0.3, 0.9, 0.5 + 0.2j):
        M = transfer(pot, E)
        assert abs(np.linalg.det(M) - 1) < 1e-6
        worst = max(worst, abs(np.trace(M) - free_D(E)))
print(f"largest |D - free D|, 4 one-way potentials = {worst:.1e}")
assert worst < 1e-6
D_cos = np.trace(transfer(cosine, 0.3)).real
print(f"D at E=0.3 hartree: free {free_D(0.3).real:.6f}, cosine {D_cos:.6f}")
assert abs(D_cos - free_D(0.3)) > 1e-3

# Only the product AB matters
D1 = np.trace(transfer(two_way(0.1, 0.001), 0.13))
D2 = np.trace(transfer(two_way(0.01, 0.01), 0.13))
D3 = np.trace(transfer(two_way(0.1, 0.01), 0.13))
print("D at E=0.13 hartree for (A,B) in hartree:")
print(f"  (0.1,0.001) {D1.real:.8f}")
print(f"  (0.01,0.01) {D2.real:.8f}")
print(f"  (0.1,0.01)  {D3.real:.8f}")
assert abs(D1 - D2) < 1e-8 and abs(D1 - D3) > 1e-4

# Ground-level shifts of the real and imaginary parts at k = 0
shift_cos = levels(cosine, 0.0)[0].real
shift_sin = levels(isine, 0.0)[0].real
second = -4 * (V0 / 2)**2 / G**2
print("Ground shift at k=0 (hartree):")
print(f"  V0 cos(Gx)   {shift_cos:+.6f}, second order {second:+.6f}")
print(f"  i V0 sin(Gx) {shift_sin:+.6f}, second order {-second:+.6f}")
assert abs(shift_cos / second - 1) < 0.03
assert abs(shift_sin / second + 1) < 0.03

# Eigenfunctions: series against direct integration and Bessel functions
xs = np.linspace(0, 0.95 * a, 40)
err_ode = err_bessel = 0.0
for q in (k, k - G, k + G):
    psi, dpsi = bloch_state(q, xs)
    sol = solve_ivp(lambda x, y: np.array(
        [y[1], 2 * (one_way(x) - q**2 / 2) * y[0]]), (0, xs[-1]),
        np.array([psi[0], dpsi[0]]), t_eval=xs, method="DOP853",
        rtol=1e-11, atol=1e-12).y[0]
    z = np.sqrt(8 * V0) / G * np.exp(0.5j * G * xs)
    J = jv(2 * q / G, z)
    err_ode = max(err_ode, np.max(np.abs(sol - psi)))
    err_bessel = max(err_bessel, np.max(np.abs(J / J[0] - psi / psi[0])))
print(f"series vs integration {err_ode:.1e}, vs Bessel {err_bessel:.1e}")
assert err_ode < 1e-7 and err_bessel < 1e-9
for q in (k, k - G):
    c = coefficients(q)
    print(f"q={q:+.1f} bohr^-1: c0..c3 = " +
          " ".join(f"{v:+.5f}" for v in c[:4]))


def overlap(kk):
    x = a * np.arange(128) / 128
    f, g = bloch_state(kk, x)[0], bloch_state(kk - G, x)[0]
    return abs(np.vdot(f, g)) / (np.linalg.norm(f) * np.linalg.norm(g))


print("Overlap of the normalized states q=k and q=k-G:")
overlaps = [overlap(kk) for kk in (0.2, 0.4, 0.499)]
for kk, s in zip((0.2, 0.4, 0.499), overlaps):
    print(f"  k={kk:.3f} bohr^-1: {s:.6f}")
assert overlaps[0] < overlaps[1] < overlaps[2] and overlaps[2] > 0.999

# Missing eigenfunctions: M = sign*1 would give two Bloch waves
print("Size of M-s and (M-s)^2 at degenerate levels, s=exp(ika):")
for name, E, s in (("k=G/2", G**2 / 8, -1), ("k=0", G**2 / 2, 1)):
    N1 = transfer(one_way, E) - s * np.eye(2)
    N0 = transfer(two_way(0, 0), E) - s * np.eye(2)
    n1, n2, n0 = [np.linalg.norm(m) for m in (N1, N1 @ N1, N0)]
    print(f"  {name}, E={E:.3f} hartree: {n1:.5f}, {n2:.1e}; free {n0:.1e}")
    assert n1 > 1e-2 and n2 < 1e-7 and n0 < 1e-7

# Square-root splitting by a weak back-coupling
print("Edge splitting, A=0.1 hartree (B, computed, 2 sqrt(AB); hartree):")
for B in (1e-4, 4e-4):
    e = levels(two_way(V0, B), G / 2)
    split, rule = (e[1] - e[0]).real, 2 * np.sqrt(V0 * B)
    print(f"  {B:.4f}  {split:.6f}  {rule:.6f}")
    assert abs(split / rule - 1) < 2e-3


# One-way transfer at k = G/2 by split-step propagation on a grid
def propagate(n_start, t, steps=4000, N=64):
    x = a * np.arange(N) / N
    n = np.fft.fftfreq(N, 1 / N)
    dt = t / steps
    half = np.exp(-0.5j * dt * one_way(x))
    kin = np.exp(-0.5j * dt * (G / 2 + n * G)**2)
    u = np.exp(1j * n_start * G * x)
    for _ in range(steps):
        u = half * np.fft.ifft(kin * np.fft.fft(half * u))
    return np.fft.fft(u) / N


t = 20.0
c = propagate(-1, t)
back = propagate(0, t)
exact = -1j * V0 * t * np.exp(-1j * G**2 * t / 8)
print(f"t = {t:.1f} atomic units, start exp(-iGx/2):")
print(f"  |amplitude of exp(+iGx/2)| = {abs(c[0]):.6f}, V0 t = {V0*t:.6f}")
print(f"  squared norm (1 at t=0) = {np.sum(np.abs(c)**2):.5f}")
print(f"  reverse transfer amplitude = {abs(back[-1]):.1e}")
assert abs(c[0] - exact) < 1e-6 and abs(back[-1]) < 1e-9

# Real potentials: high levels shift by nearly the mean, and the lowest one
# drops if the mean is zero
mean, c1, s2 = 0.03, 0.1, 0.06
n = np.arange(-25, 26)
H = np.diag((k + n * G)**2 / 2 + mean).astype(complex)
H += c1 / 2 * (np.eye(51, k=1) + np.eye(51, k=-1))
H += s2 / 2j * (np.eye(51, k=-2) - np.eye(51, k=2))
E_real = np.linalg.eigvalsh(H)
E_free = np.sort((k + n * G)**2 / 2)
xg = a * np.arange(64) / 64
variance = np.var(c1 * np.cos(G * xg) + s2 * np.sin(2 * G * xg))
print(f"Real potential of mean {mean:.3f} hartree, k={k:.1f} bohr^-1:")
for i in (4, 12, 24):
    rho = E_free[i] + mean
    gap = min(rho - E_real[i - 1], E_real[i + 1] - rho)
    shift, bound = E_real[i] - E_free[i], variance / gap
    print(f"  level {i+1}: shift {shift:.6f}, bound on error {bound:.6f}")
    assert abs(shift - mean) <= bound
rng = np.random.default_rng(1)
lowest = []
for _ in range(5):
    r = 0.1 * rng.normal(size=4)
    pot = lambda x: (r[0] * np.cos(G * x) + r[1] * np.sin(G * x)
                     + r[2] * np.cos(2 * G * x) + r[3] * np.sin(2 * G * x))
    lowest.append(levels(pot, 0.0)[0].real)
print(f"5 random real zero-mean cases, highest E0 = {max(lowest):.6f} hartree")
assert max(lowest) < -1e-5

print("tests ok")
```

Running it gives:

```
G = 1.000 bohr^-1, period a = 6.28319 bohr
V0 = 0.100 hartree, k = 0.200 bohr^-1
Energies (hartree): free, V0 exp(iGx), V0 cos(Gx)
  0.020000  0.020000  0.008418
  0.320000  0.320000  0.326069
  0.720000  0.720000  0.722119
  1.620000  1.620000  1.620836
  2.420000  2.419999  2.420544
largest |one-way - free| = 6.1e-07 hartree
largest |D - free D|, 4 one-way potentials = 1.8e-11
D at E=0.3 hartree: free 0.307862, cosine 0.194428
D at E=0.13 hartree for (A,B) in hartree:
  (0.1,0.001) -2.01145057
  (0.01,0.01) -2.01145057
  (0.1,0.01)  -2.14907405
Ground shift at k=0 (hartree):
  V0 cos(Gx)   -0.009831, second order -0.010000
  i V0 sin(Gx) +0.010182, second order +0.010000
series vs integration 1.2e-11, vs Bessel 1.4e-15
q=+0.2 bohr^-1: c0..c3 = +1.00000 -0.14286 +0.00595 -0.00012
q=-0.8 bohr^-1: c0..c3 = +1.00000 +0.33333 -0.08333 +0.00397
Overlap of the normalized states q=k and q=k-G:
  k=0.200 bohr^-1: 0.323236
  k=0.400 bohr^-1: 0.709779
  k=0.499 bohr^-1: 0.999950
Size of M-s and (M-s)^2 at degenerate levels, s=exp(ika):
  k=G/2, E=0.125 hartree: 1.18649, 6.9e-13; free 5.3e-12
  k=0, E=0.500 hartree: 0.10266, 1.1e-13; free 7.1e-12
Edge splitting, A=0.1 hartree (B, computed, 2 sqrt(AB); hartree):
  0.0001  0.006324  0.006325
  0.0004  0.012649  0.012649
t = 20.0 atomic units, start exp(-iGx/2):
  |amplitude of exp(+iGx/2)| = 2.000000, V0 t = 2.000000
  squared norm (1 at t=0) = 5.03650
  reverse transfer amplitude = 5.8e-14
Real potential of mean 0.030 hartree, k=0.2 bohr^-1:
  level 5: shift 0.030780, bound on error 0.008513
  level 13: shift 0.030090, bound on error 0.002833
  level 25: shift 0.030023, bound on error 0.001417
5 random real zero-mean cases, highest E0 = -0.002462 hartree
tests ok
```
